# How many active traps does a small transistor contain?

## Problem

A p-channel silicon transistor has a gate 20 nm wide and 50 nm long. After bias-temperature stress at 125 °C, its gate dielectric has a mean density of $10^{11}$ active traps per square centimetre. An active trap is one that can capture a positive charge under the stated stress. The dielectric is electrically equivalent to 1.2 nm of SiO₂.

(a) How many active traps does such a transistor contain on average?

(b) What fraction of transistors contains none, one, or more than one?

(c) How far does one charged trap shift the threshold voltage?

(d) Among a million such transistors, how large are the extreme trap count and the extreme shift?

(e) Which assumptions matter most?

## Solution

**(a) The mean.** Let $W$ and $L$ be the gate width and length, $A=WL$ its area, and $n$ the mean trap density. Since $1\ \text{nm}=10^{-7}$ cm, one square nanometre is $10^{-14}$ cm², and

$$A=20\times 50\ \text{nm}^2=1000\ \text{nm}^2=10^{-11}\ \text{cm}^2 .$$

Divide the gate into $m$ equal cells, so small that each holds at most one trap. Let $c_i$ be 1 if cell $i$ holds a trap and 0 otherwise. The mean of $c_i$ is the probability $p=nA/m$ that the cell is occupied. The mean of a sum is the sum of the means, so the mean number of traps is

$$N=\sum_{i=1}^{m}\langle c_i\rangle=m\,\frac{nA}{m}=nA=10^{11}\times10^{-11}=1 .$$

The average is one trap per transistor. This step did not require the cells to be independent: traps may attract or avoid each other without changing $N$, provided that the mean density is the same everywhere.

**(b) The distribution.** Now assume that the cells are occupied independently. The probability of exactly $k$ traps is the number of ways to choose $k$ cells, times the probability that these are full and the others empty:

$$P(k)=\frac{m(m-1)\cdots(m-k+1)}{k!}\left(\frac{N}{m}\right)^k\left(1-\frac{N}{m}\right)^{m-k}.$$

Let the cells shrink, so that $m\to\infty$ at fixed $N$ and $k$. The $k$ factors $m,\,m-1,\dots$ divided by $m^k$ tend to 1. The last factor tends to $e^{-N}$, because $(1-N/m)^m\to e^{-N}$ and the remaining $(1-N/m)^{-k}\to1$. The result is the Poisson distribution,

$$P(k)=e^{-N}\frac{N^k}{k!}.$$

For $N=1$ this gives $P(0)=P(1)=e^{-1}=0.368$. The remainder, $1-2\times0.368=0.264$, is the fraction with two or more traps. A transistor with exactly one trap is therefore no more likely than an empty one.

The spread follows from the same cells. Since $c_i^2=c_i$, each cell has variance $p-p^2$, and variances of independent quantities add:

$$\operatorname{var}(k)=m(p-p^2)=N\left(1-\frac{N}{m}\right)\to N .$$

The standard deviation divided by the mean is $\sqrt N/N=1/\sqrt N$. It is 100 % here. A gate of 1 by 1 micrometre at the same density holds 1000 traps on average, and its relative spread is 3.2 %.

**(c) The shift from one trap.** Measure the coordinate $z$ from the silicon surface ($z=0$) to the gate ($z=t$). Thicknesses are SiO₂-equivalent: each layer's thickness is multiplied by the SiO₂ permittivity and divided by its own. Spread the trap charge $+q$ evenly over a sheet of area $A$ at depth $x$.

At threshold the silicon must be in a fixed electrical state, so the field $E_0$ just inside the dielectric is fixed. By Gauss's law, the field rises by $q/(\varepsilon A)$ across the sheet, where $\varepsilon=3.9\,\varepsilon_0$ is the permittivity of SiO₂. The gate potential relative to the silicon surface is minus the integral of the field:

$$V=-\int_0^x E_0\,dz-\int_x^t\left(E_0+\frac{q}{\varepsilon A}\right)dz
=-E_0t-\frac{q(t-x)}{\varepsilon A}.$$

The first term is present without the trap. The second is the threshold shift. It is negative, so a p-channel transistor needs a more negative gate voltage to turn on. Its magnitude is

$$\Delta V=\frac{q(t-x)}{\varepsilon A}.$$

One trap charge, spread over the area of this gate, produces a field step of 0.0464 MV/cm, or 4.64 mV/nm. For a trap at the silicon interface, $x=0$ and

$$\Delta V=4.64\ \text{mV/nm}\times1.2\ \text{nm}=5.57\ \text{mV}.$$

At an equivalent depth of 0.3 nm only 0.9 nm lies between trap and gate, and the shift falls to 4.18 mV. A charge at the gate itself gives no shift, because the gate's own charge compensates it there.

If all active traps are charged and lie at the interface, the mean shift is $N\Delta V=qnt/\varepsilon$. The area cancels. At the same density and thickness, large and small transistors have the same mean shift of 5.57 mV. They differ in how widely individual devices scatter around it.

**(d) The extremes among a million.** The probability of at least nine traps is

$$\sum_{k=9}^{\infty}\frac{e^{-1}}{k!}
=\frac{e^{-1}}{9!}\left(1+\frac1{10}+\frac1{10\times11}+\cdots\right)
\approx1.13\times10^{-6}.$$

The expected number of such devices in a million is thus 1.13. For at least ten traps, the leading term is ten times smaller and the expected number is below one. The extreme count is therefore about nine. With equal steps, nine interface traps shift the threshold by $9\times5.57=50.1$ mV.

Equal steps are a strong assumption. Current in a small channel flows unevenly, and a charge above a strongly conducting path tends to matter more than one beside it. A simple model gives the steps an exponential distribution with the same mean $\Delta V$. A single step then exceeds $y\,\Delta V$ with probability $e^{-y}$.

To add $k$ such steps, lay them end to end along a line, in units of $\Delta V$. Their end points are scattered independently at a mean rate of one per unit length, because an exponential interval has the same chance of ending in the next small length however long it already is. By the argument of part (b), the number of end points within a length $y$ is Poisson distributed with mean $y$. The sum of $k$ steps exceeds $y$ when fewer than $k$ end points lie within $y$. Averaging over the number of traps gives

$$P(\text{shift}>y\,\Delta V)=\sum_{k=1}^{\infty}e^{-N}\frac{N^k}{k!}\;e^{-y}\sum_{j=0}^{k-1}\frac{y^j}{j!}.$$

With $N=1$ and $y=9$, this predicts 1226 devices in a million beyond 50.1 mV, against 1.13 that reach it with equal steps. The mean shift is the same in both models; the tail differs by a factor of about 1100. Setting the formula equal to one in a million gives $y=18.0$: with exponential steps the extreme shift is about 100 mV, twice the value for equal steps. Direct sampling of two million devices agreed with the formula at $y=1$, 3 and 9 within five standard errors.

**(e) What changes the answer.** The table changes one condition at a time from the first row.

| Case | Mean traps | Fraction empty |
|---|---:|---:|
| 20 × 50 nm, independent traps | 1.00 | 0.37 |
| Traps in pairs 5 nm apart | 1.00 | 0.55 |
| Density varies by 30 % between devices | 1.00 | 0.38 |
| Both sides 1 nm longer | 1.07 | 0.34 |
| Active density at 25 °C | 0.46 | 0.63 |
| Gate 1 × 1 micrometre | 1000 | practically 0 |

*Clustering.* The second row comes from a simulation of 250,000 separated gates. Pairing left the mean at 1.000 but raised the empty fraction to 0.545. Traps that arrive together leave more gates with none. The mean is thus safer than the Poisson probabilities.

*Variation between devices.* For the third row, let the expected count $\mu$ itself vary from device to device, with mean $N$ and relative standard deviation $s$. Take a gamma distribution with shape $a=1/s^2$ and scale $b=Ns^2$. Its mean is $ab=N$ and its variance is $ab^2=N^2s^2$, as required. Averaging the empty probability $e^{-\mu}$ gives

$$P(0)=\int_0^\infty\frac{\mu^{a-1}e^{-\mu/b}}{\Gamma(a)\,b^a}\,e^{-\mu}\,d\mu
=\frac{(1+1/b)^{-a}}{b^a}=(1+b)^{-a}=(1+Ns^2)^{-1/s^2}.$$

The integral was done by substituting $u=\mu(1+1/b)$, which leaves $\Gamma(a)$ times $(1+1/b)^{-a}$. For $s=0.3$ the result is $1.09^{-11.1}=0.384$, close to the Poisson value.

*Dimensions.* With both sides 1 nm longer, the area is $21\times51=1071$ nm², which raises the mean by 7 %.

*Temperature.* The density belongs to the stress temperature. Suppose that it follows $n\propto e^{-E_a/k_BT}$ at fixed stress field and time, with a rough apparent activation energy $E_a=0.08$ eV. Between $T_1=398$ K and $T_2=298$ K it changes by

$$\frac{n(T_2)}{n(T_1)}=\exp\left[-\frac{E_a}{k_B}\left(\frac1{T_2}-\frac1{T_1}\right)\right]=0.46 .$$

Among the changes to the mean at nearly fixed gate size, this is the largest in the table. A density measured after hot stress should not be used unchanged for a device stressed at a lower temperature.

## The model beside a real transistor

The thickness, density and temperature are rough values for a small silicon transistor under accelerated stress. A stress field of 7 MV/cm, also a rough choice, is 0.7 of a rough SiO₂ breakdown field of 10 MV/cm. This ratio does not guarantee survival, since breakdown also depends on time. The mean field of the trapped charge is 0.66 % of the stress field, so on average it hardly alters the stress; close to a single charge the field is much larger.

The assumption of equal steps strongly affects the extreme shifts: replacing it by the exponential model raises the tail probability by the factor found in part (d). That factor belongs to this model and this threshold, and is not a measured property. Both models also take the mean step from a uniform sheet of charge. In a real small transistor, uneven conduction and the concentrated effect of each charge can make the mean step differ from this value, so the shifts in millivolts are estimates, and the mean shift need not be exactly independent of area. Gate leakage and exchange of charge between traps and gate are left out. They can change which traps count as active, and hence $n$, but not the relation $N=nA$ once $n$ is known. If only a fraction of the active traps is charged at the moment of measurement, and this fraction is the same at every depth, the mean shift is multiplied by it. The values used here are collected in the numerical output below.

## Numbers as computed

```
Gate width, length: 20, 50 nm
Active trap density: 1.0e+11 cm^-2
Gate area: 1.0e-11 cm^2
Mean traps per device: 1.000
Simulated mean, independent traps: 0.998
Simulated variance, independent traps: 0.996
Simulated mean, traps in 5 nm pairs: 1.000
Empty fraction, traps in 5 nm pairs: 0.545
Poisson probability of 0 traps: 0.3679
Poisson probability of 1 traps: 0.3679
Poisson probability of 2 traps: 0.1839
Poisson probability of 3 traps: 0.0613
Probability of 2 or more traps: 0.2642
Relative spread, small device: 100 %
Mean traps, 1 x 1 micrometre device: 1000
Relative spread, that device: 3.2 %
SiO2-equivalent thickness: 1.2 nm
Relative permittivity of SiO2: 3.9
Shift per interface trap: 5.57 mV
Mean shift per device: 5.57 mV
Shift per trap at depth 0.3 nm: 4.18 mV
Population considered: 1000000 devices
Extreme trap count in population: 9
Expected devices with at least that count: 1.13
Shift at extreme count, equal steps: 50.1 mV
Expected devices beyond that shift, exponential steps: 1226
Mean traps if both sides are 1 nm longer: 1.071
Assumed relative density spread: 30 %
Empty fraction with that spread: 0.3838
Stress temperature, cooler temperature: 125, 25 C
Apparent activation energy: 0.08 eV
Mean traps at cooler temperature: 0.46
Stress field: 7.0 MV/cm
Rough breakdown field: 10 MV/cm
Stress field / breakdown field: 0.70
Mean field of trapped charge: 0.0464 MV/cm
Trap field / stress field: 0.66 %
```
